# Why Compensating Donors Add to Dopant Fluctuations in MOS Transistors: a numerical check

```python
"""Compensated doping: mean charge follows N_A - N_D, charge variance N_A + N_D.

Result under test, for independent, fully ionized, Poisson-distributed dopants:
    sigma(V_T) = (q/C_ox) sqrt((N_A + N_D) W / (3 A)),
    W = sqrt(2 eps_s (2 phi_F) / (q (N_A - N_D))).
N_A, N_D: acceptor and donor concentrations; W: depletion width; A: gate area;
C_ox: oxide capacitance per area; phi_F: bulk Fermi potential; V_T: threshold.
Internal units: nm, V, elementary charges. Concentrations are in nm^-3.
Material parameters are rough values for a silicon transistor.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy
from scipy.stats import poisson

rng = np.random.default_rng(12345)
Q_E0 = const.e / const.epsilon_0 * 1e9       # q/eps0 in V nm
K_SI, K_OX = 11.7, 3.9                       # relative permittivities
T_OX, LENGTH = 2.0, 50.0                     # oxide thickness, gate side, nm
AREA = LENGTH**2
TEMP, HOT = 300.0, 358.0                     # K
GAP = 1.12                                   # eV, held fixed with temperature
CM3 = 1e-21                                  # one cm^-3 in nm^-3
NI_300 = 1e10 * CM3


def thermal_voltage(temp):
    return const.k * temp / const.e


VT = thermal_voltage(TEMP)


def bending(carriers, temp=TEMP):
    ni = NI_300 * (temp / 300)**1.5 * np.exp(
        -GAP / 2 * (1 / thermal_voltage(temp) - 1 / thermal_voltage(300.0)))
    return 2 * thermal_voltage(temp) * np.log(carriers / ni)


def depletion_width(net, psi):
    return np.sqrt(2 * K_SI * psi / (Q_E0 * net))


def sigma_threshold(total, width):
    return Q_E0 * T_OX / K_OX * np.sqrt(total * width / (3 * AREA))


def simulate_thresholds(n_acc, n_don, psi, width, samples=12000):
    """Oxide drop at threshold; the edge is found from the discrete charges."""
    target = K_SI * psi * AREA / Q_E0        # required sum of depth times charge
    depth_max = 1.8 * width
    drops = np.empty(samples)
    for i in range(samples):
        a = rng.poisson(n_acc * AREA * depth_max)
        d = rng.poisson(n_don * AREA * depth_max)
        depth = rng.random(a + d) * depth_max
        sign = np.ones(a + d)
        sign[a:] = -1
        order = np.argsort(depth)
        depth, sign = depth[order], sign[order]
        moment = np.cumsum(depth * sign)
        j = int(np.argmax(moment >= target))
        assert moment[j] >= target
        count = sign[:j + 1].sum() - (moment[j] - target) / depth[j]
        drops[i] = Q_E0 * T_OX / (K_OX * AREA) * count
    return drops


def surface_kernel(k, depth, width):
    """Surface potential at lateral wavenumber k of a unit charge at depth."""
    shape = np.exp(-k * depth) * (-np.expm1(-2 * k * (width - depth))) \
        / (-np.expm1(-2 * k * width))
    return Q_E0 * shape / (k * (K_SI / np.tanh(k * width)
                                + K_OX / np.tanh(k * T_OX)))


def poisson_slice(k, depth, gate, width, h=0.1):
    """Finite-difference potential; depletion edge grounded, gate at 'gate'."""
    n_ox, n_si = round(T_OX / h), round(width / h)
    x = (np.arange(n_ox + n_si + 1) - n_ox) * h
    link = np.where(x[:-1] + h / 2 < 0, K_OX, K_SI)
    both = link[:-1] + link[1:]
    off = link[1:-1] / h
    matrix = np.diag(-both / h - k**2 * h * both / 2) \
        + np.diag(off, 1) + np.diag(off, -1)
    rhs = np.zeros(len(both))
    rhs[0] -= gate * link[0] / h
    if depth is not None:
        rhs[np.argmin(abs(x[1:-1] - depth))] -= Q_E0
    return x[1:-1], np.linalg.solve(matrix, rhs)


def threshold_weight(depth, channel, width):
    """Threshold shift per unit sheet charge, carriers at depth 'channel'."""
    if depth < channel:
        return Q_E0 * (T_OX / K_OX + depth / K_SI)
    return Q_E0 * (T_OX / K_OX + channel / K_SI) \
        * (width - depth) / (width - channel)


def network_conductance(psi):
    """Square resistor network with local conductance exp(psi/VT)."""
    n = len(psi)
    along = np.exp((psi[1:] + psi[:-1]) / (2 * VT))
    across = np.exp((psi[:, 1:] + psi[:, :-1]) / (2 * VT))
    source, drain = 2 * np.exp(psi[0] / VT), 2 * np.exp(psi[-1] / VT)
    diag = np.zeros((n, n))
    diag[1:] += along
    diag[:-1] += along
    diag[:, 1:] += across
    diag[:, :-1] += across
    diag[0] += source
    diag[-1] += drain
    band = np.zeros((n + 1, n * n))
    band[n] = diag.ravel()
    band[n - 1, 1:] = -np.pad(across, ((0, 0), (0, 1))).ravel()[:-1]
    band[0, n:] = -along.ravel()
    rhs = np.zeros(n * n)
    rhs[:n] = source
    volts = solveh_banded(band, rhs)
    return float(drain @ volts[-n:])


def percolation(n_acc, n_don, width, maps=500, n=25, layers=100):
    """Threshold spread from averaged potential and from network current."""
    k = 2 * np.pi * np.fft.fftfreq(n) * n / LENGTH
    kk = np.maximum(np.hypot(k[:, None], k[None, :]), 1e-4)
    depths = (np.arange(layers) + 0.5) * width / layers
    table = surface_kernel(kk[:, :, None], depths, width)
    gain = 1 + K_SI * T_OX / (K_OX * width)
    mean_shift, net_shift, first, second = [], [], [], []
    for _ in range(maps):
        a = rng.poisson(n_acc * AREA * width)
        d = rng.poisson(n_don * AREA * width)
        charge = np.concatenate([-np.ones(a), np.ones(d)])
        layer = rng.integers(0, layers, a + d)
        px = np.exp(-1j * np.outer(k, rng.random(a + d) * LENGTH)) * charge
        py = np.exp(-1j * np.outer(k, rng.random(a + d) * LENGTH))
        modes = np.einsum('abi,bi->ab', table[:, :, layer] * px[:, None, :], py)
        psi = np.fft.ifft2(modes).real * n**2 / AREA
        first.append(psi.mean())
        second.append((psi**2).mean())
        mean_shift.append(-gain * psi.mean())
        # The common offset is removed before the exponentials and restored.
        relative = network_conductance(psi - psi.mean())
        net_shift.append(-gain * (psi.mean() + VT * np.log(relative)))
    rms = np.sqrt(np.mean(second) - np.mean(first)**2)
    return np.std(mean_shift), np.std(net_shift), rms


# Depth weight and lateral response against the finite-difference solution.
for k_test in (1e-4, 0.1, 0.4):
    for x_test in (0.0, 5.0, 15.0):
        grid, phi = poisson_slice(k_test, x_test, 0.0, 25.0)
        numeric = phi[np.argmin(abs(grid))]
        assert abs(numeric / surface_kernel(k_test, x_test, 25.0) - 1) < 5e-3
for z_test in (0.0, 1.0):
    grid, gate_response = poisson_slice(0.0, None, 1.0, 25.0)
    at = np.argmin(abs(grid - z_test))
    for x_test in (0.5, 5.0, 15.0):
        _, phi = poisson_slice(0.0, x_test, 0.0, 25.0)
        numeric = phi[at] / gate_response[at]
        assert abs(numeric / threshold_weight(x_test, z_test, 25.0) - 1) < 1e-6

print(f"gate side {LENGTH:.0f} nm, oxide {T_OX:.1f} nm, T {TEMP:.0f} K")
print(f"permittivities: Si {K_SI}, oxide {K_OX}; n_i {NI_300/CM3:.1e} cm^-3")
print(f"thermal voltage {1e3*VT:.2f} mV")
cox = K_OX * const.epsilon_0 / (T_OX * 1e-9)
print(f"oxide capacitance {100*cox:.3f} uF/cm2")

devices = {"initial": (3e18, 0.0), "compensated": (3e18, 1e18),
           "lighter": (2e18, 0.0)}
result = {}
for name, (acc_cm, don_cm) in devices.items():
    acc, don = acc_cm * CM3, don_cm * CM3
    net, total = acc - don, acc + don
    psi = bending(net)
    width = depletion_width(net, psi)
    volume = AREA * width
    # Moments of the count difference from the explicit joint distribution.
    numbers = np.arange(600)
    joint = np.outer(poisson.pmf(numbers, acc * volume),
                     poisson.pmf(numbers, don * volume))
    difference = numbers[:, None] - numbers[None, :]
    mean_count = (joint * difference).sum()
    var_count = (joint * (difference - mean_count)**2).sum()
    assert abs(mean_count / (net * volume) - 1) < 1e-8
    assert abs(var_count / (total * volume) - 1) < 1e-8
    drop = Q_E0 * T_OX / K_OX * net * width
    sigma = sigma_threshold(total, width)
    simulated = simulate_thresholds(acc, don, psi, width)
    # Sampling error of the spread is 0.65 percent; small nonlinearity remains.
    assert abs(simulated.std() / sigma - 1) < 0.035
    assert abs(simulated.mean() / drop - 1) < 0.015
    result[name] = dict(acc=acc, don=don, net=net, total=total, psi=psi,
                        width=width, drop=drop, sigma=sigma,
                        mc=simulated.std())
    print(f"[{name}] N_A {acc_cm:.1e}, N_D {don_cm:.1e} cm^-3")
    print(f"  bending {psi:.4f} V, depletion width {width:.2f} nm")
    print(f"  mean acceptors {acc*volume:.1f}, donors {don*volume:.1f}")
    print(f"  net count: mean {mean_count:.1f}, std dev {var_count**0.5:.2f}")
    print(f"  oxide drop {drop:.4f} V, V_T - V_FB {psi+drop:.4f} V")
    print(f"  sigma V_T: formula {1e3*sigma:.2f} mV, "
          f"simulated {1e3*simulated.std():.2f} mV")
    print(f"  simulated mean oxide drop {simulated.mean():.4f} V")

ini, com, lig = (result[key] for key in devices)
assert com["mc"] > ini["mc"] > lig["mc"]
print(f"sigma compensated/lighter: formula {com['sigma']/lig['sigma']:.4f}, "
      f"simulated {com['mc']/lig['mc']:.3f}")
print(f"sigma compensated/initial: formula {com['sigma']/ini['sigma']:.4f}, "
      f"simulated {com['mc']/ini['mc']:.3f}")

# Correlated case: every donor lies at a fixed distance from its own acceptor.
pair_r, trials = 2.0, 20000
box = np.array([LENGTH, LENGTH, com["width"]])
padded = box + 2 * pair_r
pairs = rng.poisson(com["don"] * padded.prod(), trials)
owner = np.repeat(np.arange(trials), pairs)
acceptor = rng.random((len(owner), 3)) * padded - pair_r
direction = rng.normal(size=acceptor.shape)
direction /= np.linalg.norm(direction, axis=1)[:, None]
donor = acceptor + pair_r * direction
acc_in = np.all((acceptor > 0) & (acceptor < box), axis=1)
don_in = np.all((donor > 0) & (donor < box), axis=1)
pair_net = np.bincount(owner, weights=acc_in.astype(float) - don_in,
                       minlength=trials)
free = rng.poisson(com["net"] * box.prod(), trials)
pair_var = np.var(free + pair_net)
cut_fraction = pair_r / 2 * np.sum(1 / box)   # r S/(4 V), first order in r
pair_formula = box.prod() * (com["net"] + 2 * com["don"] * cut_fraction)
assert abs(pair_var / pair_formula - 1) < 0.045
print(f"pairs at {pair_r:.1f} nm: cut fraction {cut_fraction:.4f}")
print(f"  count std dev: formula {pair_formula**0.5:.2f}, "
      f"simulated {pair_var**0.5:.2f}")

# Lattice exclusion: enumeration of a few sites, then the size for silicon.
p_acc, p_don, sites = 0.3, 0.1, 5
prob = {-1: p_acc, 0: 1 - p_acc - p_don, 1: p_don}
states = list(itertools.product(prob, repeat=sites))
weights = np.array([np.prod([prob[s] for s in state]) for state in states])
sums = np.array([sum(state) for state in states])
enumerated = weights @ sums**2 - (weights @ sums)**2
assert abs(enumerated - sites * (p_acc + p_don - (p_don - p_acc)**2)) < 1e-12
site_density = 5e22 * CM3
exclusion = com["net"]**2 / (com["total"] * site_density)
print(f"lattice exclusion lowers variance by fraction {exclusion:.1e}")

# Percolation of the subthreshold current.
stripes = np.tile(0.05 * np.sin(np.arange(25)), (25, 1))
assert abs(network_conductance(stripes)
           / np.mean(np.exp(stripes[0] / VT)) - 1) < 0.5
assert abs(network_conductance(np.zeros((25, 25))) - 1) < 1e-9
network = {}
for name in ("compensated", "lighter"):
    dev = result[name]
    averaged, current, rms = percolation(dev["acc"], dev["don"], dev["width"])
    # 500 maps give a sampling error near 3 percent.
    assert abs(averaged / dev["sigma"] - 1) < 0.14
    network[name] = current
    print(f"[{name}] rms surface potential {1e3*rms:.1f} mV")
    print(f"  sigma V_T on maps: averaged {1e3*averaged:.1f} mV, "
          f"network {1e3*current:.1f} mV")
assert network["compensated"] > 1.1 * network["lighter"]
print(f"network sigma ratio {network['compensated']/network['lighter']:.2f}")

# Confinement: triangular well with the longitudinal electron mass.
mass_l = 0.916
kinetic = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
field = Q_E0 * com["net"] * com["width"] / K_SI              # V/nm
zero = -ai_zeros(1)[0][0]
level = zero * (kinetic / mass_l * field**2)**(1 / 3)
centroid = 2 * level / (3 * field)
norm = quad(lambda u: airy(u - zero)[0]**2, 0, 15)[0]
mean_u = quad(lambda u: u * airy(u - zero)[0]**2, 0, 15)[0] / norm
assert abs(mean_u * (kinetic / mass_l / field)**(1 / 3) / centroid - 1) < 1e-6
integral = quad(lambda x: threshold_weight(x, centroid, com["width"])**2,
                0, com["width"], points=[centroid])[0]
confined = np.sqrt(com["total"] / AREA * integral)
print(f"surface field {10*field:.3f} MV/cm, lowest level {level:.3f} eV")
print(f"lowest-level electron centroid {centroid:.2f} nm")
print(f"compensated sigma with confinement {1e3*confined:.1f} mV")

# Incomplete ionization in the neutral bulk, isolated acceptor level.
level_acc, n_val = 0.045, 3e19 * CM3
for name in ("compensated", "lighter"):
    dev = result[name]
    holes = brentq(lambda p: p + dev["don"] - dev["acc"]
                   / (1 + 4 * p / n_val * np.exp(level_acc / VT)),
                   1e-9, dev["net"])
    changed = sigma_threshold(dev["total"],
                              depletion_width(dev["net"], bending(holes)))
    print(f"[{name}] bulk holes/net doping {holes/dev['net']:.3f}, "
          f"sigma change {100*(changed/dev['sigma']-1):.2f} %")

hot_sigma = sigma_threshold(com["total"], depletion_width(
    com["net"], bending(com["net"], HOT)))
print(f"sigma change at {HOT:.0f} K: {100*(hot_sigma/com['sigma']-1):.2f} %")

# Source and drain influence at mid-channel, quasi-two-dimensional estimate.
decay = np.sqrt(K_SI * T_OX * com["width"] / K_OX)
built_in = GAP / 2 + com["psi"] / 2


def mid_channel(left, right):
    return (left + right) / (2 * np.cosh(LENGTH / (2 * decay)))


steps = 400
h = LENGTH / steps
laplace = np.diag(np.full(steps - 1, -2 / h**2 - 1 / decay**2)) \
    + np.diag(np.full(steps - 2, 1 / h**2), 1) \
    + np.diag(np.full(steps - 2, 1 / h**2), -1)
edge = np.zeros(steps - 1)
edge[0], edge[-1] = -0.1 / h**2, -1.1 / h**2
assert abs(np.linalg.solve(laplace, edge)[steps // 2 - 1]
           / mid_channel(0.1, 1.1) - 1) < 1e-3
print(f"lateral decay length {decay:.1f} nm")
for v_drain in (0.05, 1.0):
    ends = built_in - com["psi"]
    print(f"  mid-channel potential rise at V_D {v_drain:.2f} V: "
          f"{1e3*mid_channel(ends, ends+v_drain):.0f} mV")

# Oxide field, oxide tunnelling, drain-junction field at 1 V.
barrier, mass_ox = 3.1, 0.5
action = quad(lambda x: np.sqrt((barrier - com["drop"] * x / T_OX)
                                * mass_ox / kinetic), 0, T_OX)[0]
junction = np.sqrt(2 * Q_E0 * com["net"] * (built_in + 1.0) / K_SI)
print(f"oxide field at threshold {10*com['drop']/T_OX:.2f} MV/cm")
print(f"oxide tunnelling factor (WKB) {np.exp(-2*action):.1e}")
print(f"drain-junction peak field at 1 V {10*junction:.2f} MV/cm")
print("success")
```

Output:

```
gate side 50 nm, oxide 2.0 nm, T 300 K
permittivities: Si 11.7, oxide 3.9; n_i 1.0e+10 cm^-3
thermal voltage 25.85 mV
oxide capacitance 1.727 uF/cm2
[initial] N_A 3.0e+18, N_D 0.0e+00 cm^-3
  bending 1.0092 V, depletion width 20.86 nm
  mean acceptors 156.4, donors 0.0
  net count: mean 156.4, std dev 12.51
  oxide drop 0.5806 V, V_T - V_FB 1.5899 V
  sigma V_T: formula 26.80 mV, simulated 26.80 mV
  simulated mean oxide drop 0.5801 V
[compensated] N_A 3.0e+18, N_D 1.0e+18 cm^-3
  bending 0.9883 V, depletion width 25.28 nm
  mean acceptors 189.6, donors 63.2
  net count: mean 126.4, std dev 15.90
  oxide drop 0.4691 V, V_T - V_FB 1.4574 V
  sigma V_T: formula 34.07 mV, simulated 33.85 mV
  simulated mean oxide drop 0.4678 V
[lighter] N_A 2.0e+18, N_D 0.0e+00 cm^-3
  bending 0.9883 V, depletion width 25.28 nm
  mean acceptors 126.4, donors 0.0
  net count: mean 126.4, std dev 11.24
  oxide drop 0.4691 V, V_T - V_FB 1.4574 V
  sigma V_T: formula 24.09 mV, simulated 24.09 mV
  simulated mean oxide drop 0.4683 V
sigma compensated/lighter: formula 1.4142, simulated 1.405
sigma compensated/initial: formula 1.2712, simulated 1.263
pairs at 2.0 nm: cut fraction 0.0796
  count std dev: formula 11.68, simulated 11.54
lattice exclusion lowers variance by fraction 2.0e-05
[compensated] rms surface potential 56.4 mV
  sigma V_T on maps: averaged 35.8 mV, network 36.7 mV
[lighter] rms surface potential 39.2 mV
  sigma V_T on maps: averaged 23.4 mV, network 23.7 mV
network sigma ratio 1.55
surface field 0.782 MV/cm, lowest level 0.148 eV
lowest-level electron centroid 1.26 nm
compensated sigma with confinement 42.8 mV
[compensated] bulk holes/net doping 0.418, sigma change -1.16 %
[lighter] bulk holes/net doping 0.546, sigma change -0.80 %
sigma change at 358 K: -1.08 %
lateral decay length 12.3 nm
  mid-channel potential rise at V_D 0.05 V: 23 mV
  mid-channel potential rise at V_D 1.00 V: 146 mV
oxide field at threshold 2.35 MV/cm
oxide tunnelling factor (WKB) 2.2e-11
drain-junction peak field at 1 V 1.13 MV/cm
success
```
